# Exact Schrieffer–Wolff spin couplings of small Hubbard clusters by direct rotation

For a half-filled four-site Hubbard ring at \(U/t=8\), fourth-order perturbation theory gives the nearest-neighbour exchange as \(0.461\,t\). The exact effective Hamiltonian gives \(0.467\,t\), a difference of about 1% of the exact value. For the four-spin coupling on parallel edges the same two calculations give \(0.156\,t\) and \(0.108\,t\), so the series is 45% too large. This note shows how to compute the exact couplings and why the two errors differ so much.

## Problem and conventions

The cluster has \(n\) sites and \(n\) electrons, with all spin projections kept. Its Hamiltonian is

\[
H=T+UD,\qquad T=-t\sum_{\langle ij\rangle,s}(c^\dagger_{is}c_{js}+c^\dagger_{js}c_{is}),\qquad D=\sum_i n_{i\uparrow}n_{i\downarrow},
\]

with \(t>0\) and \(\hbar=1\). Let \(P_0\) project on the \(d=2^n\) states with \(D=0\), and \(P\) on the \(d\) lowest eigenstates \(\psi_j\) of \(H\), with energies \(E_j\). We want a unitary \(\mathcal U\) that carries the range of \(P\) onto that of \(P_0\). Then \(H_{\rm eff}=P_0\,\mathcal U H\mathcal U^\dagger P_0\) acts on spins alone and has the energies \(E_j\). Many unitaries do this; the direct rotation is the one that moves the states least, in a sense made precise below.

## When the low-energy space is well defined

At half filling a hop out of a \(D=0\) state is either Pauli-blocked or creates a doubly occupied site. Hence \(P_0TP_0=0\) and \(P_0HP_0=0\). Let \(\tau=-\lambda_{\min}(T)\), and number the eigenvalues upwards.

- The \(d\)-dimensional range of \(P_0\) has mean energy zero throughout, so the min-max principle gives \(\lambda_d(H)\le 0\).
- Weyl's inequality gives \(\lambda_{d+1}(H)\ge \lambda_{d+1}(UD)+\lambda_{\min}(T)=U-\tau\).

For \(U>\tau\) the gap above the \(d\) lowest levels is therefore at least \(U-\tau\).

Now take a normalized \(\phi\) in the range of \(P_0\), with \(p=\langle\phi|P|\phi\rangle\), and let \(E_0\le0\) be the ground energy. Then

\[
0=\langle\phi|H|\phi\rangle\ge E_0\,p+(U-\tau)(1-p)
\quad\Rightarrow\quad
p\ge\frac{U-\tau}{U-\tau-E_0}>0 .
\]

So \(N=P_0PP_0\) is invertible on the spin space. For the ring at \(U/t=8\), \(\tau=4t\) and \(E_0=-1.320\,t\), so \(\sqrt p\ge\sqrt{4/5.320}=0.867\). The smallest actual value is \(0.934\). The condition \(U>\tau\) is sufficient, not necessary.

## The rotation and its computation

Let the columns of \(V\) be the \(\psi_j\), and those of \(V_0\) the \(D=0\) basis states. Define the square overlap matrix and its singular value decomposition,

\[
B=V_0^\dagger V=W\Sigma Z^\dagger,\qquad Q=WZ^\dagger .
\]

Since \(N=BB^\dagger=W\Sigma^2W^\dagger\) in this basis, \(Q=N^{-1/2}B\). The working formula, with \(E={\rm diag}(E_j)\), is

\[
H_{\rm eff}=QEQ^\dagger=N^{-1/2}(P_0HPP_0)N^{-1/2},
\]

because \(P_0HPP_0=BEB^\dagger\). This is the des Cloizeaux form.

To see which rotation it belongs to, define the reflections \(R_0=2P_0-1\) and \(R=2P-1\), and

\[
\mathcal U=(R_0R)^{1/2},
\]

the root whose eigenvalues have positive real part. It exists if \(R_0R\) has no eigenvalue \(-1\). Suppose \(R_0R\psi=-\psi\). Multiplying by \(R_0\) gives \((R+R_0)\psi=0\), or \(P\psi=(1-P_0)\psi\). This vector lies in the range of \(P\) and is annihilated by \(P_0\), so it vanishes because \(B\) is invertible. Then \(\psi=P_0\psi\) and \(P\psi=0\), so \(N\psi=0\) and \(\psi=0\).

Conjugating \(R_0R\) with either reflection gives \(RR_0=(R_0R)^\dagger\). The root inherits this:

\[
R\,\mathcal U R=\mathcal U^\dagger,\qquad R_0\,\mathcal U R_0=\mathcal U^\dagger .
\]

The first relation, multiplied by \(R\) from the left, reads \(\mathcal UR=R\,\mathcal U^\dagger\). Therefore \(\mathcal UR\,\mathcal U^\dagger=\mathcal U^2R=R_0\), which means \(\mathcal UP\,\mathcal U^\dagger=P_0\).

It follows that \(\mathcal UV=V_0G\) with a unitary \(G\), and \(B=(V_0^\dagger\mathcal U^\dagger V_0)G\). By the second relation the bracket equals \(V_0^\dagger\tfrac12(\mathcal U+\mathcal U^\dagger)V_0\), which is Hermitian and positive. The polar decomposition of an invertible matrix is unique, so \(G=Q\). Hence \(P_0\,\mathcal UH\mathcal U^\dagger P_0\) has the matrix \(QEQ^\dagger\).

**Generator.** Write the low states as \((1,X)^T\phi\), where \(X=(1-P_0)VB^{-1}\) holds the admixture of charge states. Decompose \(X=L\tan\theta\,M^\dagger\) and set

\[
S=\begin{pmatrix}0&M\theta L^\dagger\\-L\theta M^\dagger&0\end{pmatrix}.
\]

In each plane \(e^S\) acts as \(\begin{pmatrix}\cos\theta&\sin\theta\\-\sin\theta&\cos\theta\end{pmatrix}\) and sends \((1,\tan\theta)^T\) to \((1/\cos\theta,0)^T\). So \(e^SRe^{-S}=R_0\). Since \(S\) is block off-diagonal, \(e^{-S}R_0=R_0e^S\), and \(R=e^{-S}R_0e^S=R_0e^{2S}\). Thus \(e^{2S}=R_0R\). The angles are below \(\pi/2\), so \(e^S=\mathcal U\).

Normalization of \(V\) gives \(B^\dagger(1+X^\dagger X)B=1\), or \(N=(1+X^\dagger X)^{-1}\), so the singular values of \(B\) are \(\sigma=\cos\theta\). The ring at \(U/t=8\) has a largest angle of \(0.366\) rad.

**Least motion.** Any orthonormal frame of the low space is \(VK^\dagger\) with unitary \(K\). Its squared distance from the reference basis is

\[
\|VK^\dagger-V_0\|^2=2d-2\,{\rm Re\,tr}(BK^\dagger)=2d-2\,{\rm Re\,tr}(\Sigma Z^\dagger K^\dagger W)\ge2\sum_j(1-\sigma_j),
\]

since the diagonal elements of a unitary matrix have modulus at most one. Equality holds for \(K=Q\).

## Reading off the couplings

Both \(P\) and \(P_0\) commute with total spin, so \(H_{\rm eff}\) is SU(2)-invariant. It is also real in the occupation basis. Four spins ½ form one quintet, three triplets and two singlets. A real symmetric invariant operator is a real symmetric matrix on each set of equal multiplets, with \(1+6+3=10\) parameters. Ten operators are available: the identity, six \(\mathbf S_i\cdot\mathbf S_j\), and three products

\[
(\mathbf S_1\cdot\mathbf S_2)(\mathbf S_3\cdot\mathbf S_4),\quad
(\mathbf S_2\cdot\mathbf S_3)(\mathbf S_4\cdot\mathbf S_1),\quad
(\mathbf S_1\cdot\mathbf S_3)(\mathbf S_2\cdot\mathbf S_4).
\]

They are linearly independent. Under the trace, the identity and the pair operators are orthogonal to each other and to the products, because an unpaired spin operator has zero trace. The products have mutual traces \(9/16\) (equal) and \(3/16\) (different), a matrix with eigenvalues \(15/16,\,3/8,\,3/8\). The least-squares fit is therefore exact, and a residual above rounding error signals a fault.

Build the spin operators from the same fermions, \(S_i^+=c^\dagger_{i\uparrow}c_{i\downarrow}\), and restrict them to \(D=0\). The signs from fermion ordering are then consistent.

```
input: bonds, U
build T, D and S_i.S_j in the n-electron space
low  = basis states with D = 0;  d = 2^n
E, V = eigh(T + U*D), ascending
require E[d] - E[d-1] > 0        (counting from 0)
B = V[low, first d columns]
W, sigma, Zh = svd(B)
require min(sigma) well above 0
Q = W @ Zh
Heff = Q @ diag(E[first d]) @ Q^dagger
fit Heff to the invariant spin operators
check the residual
```

## What the series leaves out

Invariance of the low space means \(H(1,X)^T=(1,X)^Th\) for some \(d\times d\) matrix \(h\). Its two rows are

\[
h=P_0TX,\qquad UDX=-TP_0-(1-P_0)TX+Xh,
\]

where the second is projected on \(1-P_0\). With \(\mathcal R=(1-P_0)/(UD)\), iteration in powers of \(T\) gives

\[
X_1=-\mathcal RTP_0,\quad X_2=\mathcal RT\mathcal RTP_0,\quad
X_3=-\mathcal RT\mathcal RT\mathcal RTP_0+\mathcal RX_1h_2 .
\]

One hop from \(P_0\) leads to \(D=1\), where \(\mathcal R=1/U\). So \(h_2=-P_0T^2P_0/U\). The last term of \(X_3\) contributes \(P_0T\mathcal RX_1h_2=-(P_0T^2P_0/U^2)h_2=h_2^2/U\), and

\[
h_4=-P_0T\mathcal RT\mathcal RT\mathcal RTP_0+\frac{h_2^2}{U}.
\]

Odd orders vanish on a bipartite cluster: each hop changes the electron number of one sublattice by one, while \(P_0\) fixes that number.

The matrix \(h=BEB^{-1}\) is the Bloch form, and \(H_{\rm eff}=N^{-1/2}hN^{1/2}\). Since \(X_1^\dagger X_1=-h_2/U\), we have \(N=1+h_2/U+O(t^4/U^4)\). The fourth-order correction from \(N\) is proportional to \([h_2,h_2]=0\), so \(h_2+h_4\) is also the expansion of \(H_{\rm eff}\), with a remainder of order \(t^6/U^5\).

For one bond, \(T\) annihilates the triplet and takes the singlet to a charge state of squared norm \(4t^2\). Thus \(h_2\) contributes \((4t^2/U)(\mathbf S_i\cdot\mathbf S_j-\tfrac14)\) per bond. For the dimer the singlet problem is the matrix \(\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix}\), and the triplet has energy zero, so

\[
J=\tfrac12\left(\sqrt{U^2+16t^2}-U\right)=\frac{4t^2}{U}-\frac{16t^4}{U^3}+\dots
\]

The algorithm reproduces this value, \(0.4721\,t\) at \(U/t=8\).

For the ring, let \(J_1\) and \(J_2\) be the edge and diagonal exchange, \(K_1\) the coefficient of each parallel-edge product, and \(K_2\) that of the diagonal product. Evaluating \(h_2+h_4\) numerically gives

\[
J_1\simeq\frac{4t^2}{U}-\frac{20t^4}{U^3},\quad J_2\simeq\frac{4t^4}{U^3},\quad K_1\simeq-K_2\simeq\frac{80t^4}{U^3}.
\]

At \(U/t=8\), \(J_1\simeq(0.5000-0.0391)t=0.461\,t\) and \(K_1\simeq(80/512)t=0.156\,t\). The exact values are \(J_1=0.4670\,t\), \(J_2=0.0075\,t\), \(K_1=0.1078\,t\) and \(K_2=-0.1172\,t\). The equality \(K_1=-K_2\) is thus a fourth-order result that fails at finite \(U\).

| \(U/t\) | \(K_1/t\) exact | \(K_1/t\) 4th order | smallest \(\sigma\) |
|---|---|---|---|
| 5 | 0.284 | 0.640 | 0.864 |
| 8 | 0.108 | 0.156 | 0.934 |
| 12 | 0.0388 | 0.0463 | 0.965 |
| 20 | 0.0094 | 0.0100 | 0.986 |

The remainders (exact minus series) at \(U/t=20\) show the scaling behind the opening numbers. For \(K_1\) it is \(-0.00064\,t\), or about \(-2000\,t^6/U^5\). Relative to the leading term \(80t^4/U^3\) this is \(-26(t/U)^2\), which extrapolates to \(-0.4\) at \(U/t=8\). The actual value there with the same denominator is \((0.1078-0.1563)/0.1563=-0.31\), so still higher orders matter; the 45% quoted at the start is the same difference divided by the exact value. For \(J_1\) it is \(0.000084\,t\), or about \(270\,t^6/U^5\). Relative to \(4t^2/U\) this is about \(67(t/U)^4\), which extrapolates to about \(0.016\) at \(U/t=8\); the actual value there is \(0.0061/0.500=0.012\). The four-spin coupling starts two orders later and has a large sixth-order coefficient: at large \(U/t\) the remainders approach about \(-2176\,t^6/U^5\) for \(K_1\) and \(288\,t^6/U^5\) for \(J_1\).

Two energies can be checked by hand. The fully polarized state cannot hop and has energy zero. With the constant \(-0.4769\,t\), the model gives

\[
-0.4769+J_1+\tfrac12J_2+\tfrac18K_1+\tfrac1{16}K_2=0.0000\quad(\text{in } t).
\]

The ground state is the singlet in which spins 1, 3 and spins 2, 4 each form a triplet. There \((\mathbf S_1+\mathbf S_3)\cdot(\mathbf S_2+\mathbf S_4)=-2\), so each edge has \(\langle\mathbf S_i\cdot\mathbf S_j\rangle=-\tfrac12\). In a total singlet \(\mathbf S_1\cdot\mathbf S_2\) and \(\mathbf S_3\cdot\mathbf S_4\) act alike, and \((\mathbf S_i\cdot\mathbf S_j)^2=\tfrac3{16}-\tfrac12\mathbf S_i\cdot\mathbf S_j\). Each edge product then averages \(\tfrac7{16}\), and

\[
E_0=-0.4769-2J_1+\tfrac12J_2+\tfrac78K_1+\tfrac1{16}K_2=-1.320\quad(\text{in } t),
\]

the Hubbard ground energy.

## When the choice of rotation matters

In the ring, reflections through the diagonals exchange sites 1 and 3, or 2 and 4. The pair spins \(s_{13}\) and \(s_{24}\) are therefore conserved by \(H_{\rm eff}\). The six multiplets \((s_{13},s_{24};S)\) are \((1,1;2)\), \((1,1;1)\), \((1,1;0)\), \((1,0;1)\), \((0,1;1)\) and \((0,0;0)\), all different. Symmetry fixes the eigenvectors, and the energies with their labels determine all couplings. Gram–Schmidt orthogonalization of the projected eigenstates gives the same \(H_{\rm eff}\).

The open chain has one reflection, hence two parities for three triplets, so a symmetry type repeats and the eigenvectors can mix. The two singlets also share one parity and can mix with each other. Gram–Schmidt, taken in order of energy, keeps the spectrum but changes the couplings. At \(U/t=8\) the end-to-end exchange \(J_{14}\) is \(0.00009\,t\) with the direct rotation and \(0.00023\,t\) with Gram–Schmidt. The Bloch form is not Hermitian there; its antisymmetric part has norm \(4.6\times10^{-4}\,t\).

The order of this ambiguity follows from the overlaps of the projected states. With \(q_i\) the eigenvectors of \(H_{\rm eff}\), the columns of \(B\) are \(b_i=N^{1/2}q_i\), and

\[
b_i^\dagger b_j=q_i^\dagger Nq_j=\delta_{ij}\left(1+\frac{E_i}{U}\right)+O(t^4/U^4),
\]

because \(h_2=H_{\rm eff}+O(t^4/U^3)\). The two orthogonalizations differ by a rotation of order \(t^4/U^4\). Acting on level spacings of order \(t^2/U\), it changes \(H_{\rm eff}\) by order \(t^6/U^5\). Doubling \(U/t\) from 40 to 80 reduces the change by a factor \(31.75\), close to \(2^5\).

The program also prints a frame distance of \(4.48\), labelled Gram–Schmidt but computed from the raw QR frame, against \(0.81\) for the direct rotation. The size of that contrast has no physical meaning: the QR routine leaves the sign of each column open, which affects the distance but not the Hamiltonian. With each column normalized by a positive factor, the Gram–Schmidt frame lies at \(0.8126085\), against \(0.8126082\) for the direct rotation.

## Observables

An operator \(O\) must be rotated with the states, \(O_{\rm eff}=P_0\,\mathcal UO\,\mathcal U^\dagger P_0\). In the ring at \(U/t=8\), the bare \(\mathbf S_1\cdot\mathbf S_2\) in the spin ground state gives \(-0.500\), as derived above. The Hubbard ground state and the rotated operator both give \(-0.460\). The bare value is 9% too large in magnitude, relative to the Hubbard value. It omits the charge admixture, which has weight \(0.128\) in the Hubbard ground state. There the bond contributes only when both of its sites are still singly occupied, since empty and doubly occupied sites carry no spin. The admixture averages \(-0.185\), and \(0.872\,(-0.500)+0.128\,(-0.185)=-0.460\).

## Cost, stability and failure modes

With \(M=\binom{2n}{n}\) states, dense diagonalization takes \(O(M^3)\) operations and \(O(M^2)\) memory; the singular value decomposition takes \(O(d^3)\). Here \(M=70\) and \(d=16\), while eight sites already have \(M=12870\). For larger clusters the list of spin invariants must also be extended.

Arbitrary mixing within degenerate levels does no harm. It replaces \(V\) by \(VG\) with \(G\) commuting with \(E\), so \(Q\to QG\) and \(QEQ^\dagger\) is unchanged. The polar factor is best taken from the decomposition of \(B\), since forming \(N\) squares the condition number.

The scheme fails or needs care in these cases:

- **Level crossing.** In the ring a charge state meets the top of the spin band at \(U/t=3.46\), below the guaranteed limit of 4. Below that crossing more than 11 levels lie under zero, the five polarized states no longer all fit among the lowest 16, and selection by energy is wrong.
- **Small \(\sigma\).** A singular value near zero means that a low state has almost no spin-space component. The rotation angle then approaches \(\pi/2\). For real \(B\) and errors well below the smallest \(\sigma\), the sensitivity of the polar factor is set by the sum of the two smallest singular values, so it becomes ill-conditioned when two or more are small; for complex errors one small \(\sigma\) is enough.
- **Doping.** Away from half filling \(P_0TP_0\ne0\), and the bounds and series above do not apply.
- **Transfer to a lattice.** The fourth-order coefficient of the nearest-neighbour exchange is \(-20\) in the ring and \(-16\) in the chain. The dimer also has \(-16\), so the extra \(-4\) comes from the closed loop. At this order the open chain already has the value of a longer chain. On a square lattice each bond borders two plaquettes, which gives \(-16-2\cdot4=-24\), so the ring couplings cannot be carried over unchanged.

The numerical check checks the polar form against the matrix square root, the projector formula and \(e^S\), and compares the fitted spin model with the Hubbard spectrum.

## Numbers as computed

```
Dimer U/t=8: J = 0.472136 t, closed form 0.472136 t
ring U/t=8: states 70, spin states 16, tau = 4.0000 t
  smallest singular value 0.93365, largest angle 0.36633 rad
  fit residual below 1e-10 t: True
chain U/t=8: states 70, spin states 16, tau = 4.4721 t
  smallest singular value 0.93694, largest angle 0.35703 rad
  fit residual below 1e-10 t: True
ring remainder ratio U/t=40 to 80: 31.63 (fifth power: 32)
  t^2/U coefficients:   const=-4.000 J12=4.000 J14=4.000 J23=4.000 J34=4.000
  t^4/U^3 coefficients: const=13.000 J12=-20.000 J13=4.000 J14=-20.000 J23=-20.000 J24=4.000 J34=-20.000 K12,34=80.000 K23,41=80.000 K13,24=-80.000
chain remainder ratio U/t=40 to 80: 31.87 (fifth power: 32)
  t^2/U coefficients:   const=-3.000 J12=4.000 J23=4.000 J34=4.000
  t^4/U^3 coefficients: const=10.000 J12=-16.000 J13=4.000 J23=-16.000 J24=4.000 J34=-16.000
Ring scan, energies in t (J1 edge, J2 diagonal, K1 edges, K2 diagonals)
  U/t   J1       J2       K1       K2       sigma_min bound   gap
     5  0.68578  0.02976  0.28408 -0.34000  0.86375  0.59294   1.6521
     6  0.59531  0.01758  0.20177 -0.23114  0.89807  0.74180   2.7085
     8  0.46702  0.00749  0.10776 -0.11724  0.93365  0.86709   4.7922
    12  0.32272  0.00224  0.03879 -0.04040  0.96495  0.94602   8.8944
    20  0.19758  0.00049  0.00936 -0.00950  0.98597  0.98218  16.9924
Series for the ring, second order J1, then fourth order J1 J2 K1 K2 (t)
     5  0.80000 |  0.64000  0.03200  0.64000 -0.64000
     6  0.66667 |  0.57407  0.01852  0.37037 -0.37037
     8  0.50000 |  0.46094  0.00781  0.15625 -0.15625
    12  0.33333 |  0.32176  0.00231  0.04630 -0.04630
    20  0.20000 |  0.19750  0.00050  0.01000 -0.01000
Ring U/t=8: constant = -0.47691 t
Ring: charge states meet the spin band at U/t = 3.4641
Chain U/t=8, couplings in t: direct rotation, Gram-Schmidt, 4th order
  J12       0.471768   0.471834   0.468750
  J23       0.471880   0.471749   0.468750
  J13       0.006759   0.006688   0.007813
  J14       0.000092   0.000231   0.000000
  K12,34   -0.000020   0.000262   0.000000
  K23,41    0.000336   0.000320  -0.000000
  K13,24   -0.000323  -0.000589  -0.000000
  norm of the antisymmetric part of the Bloch form: 4.623e-04 t
  Gram-Schmidt change, ratio U/t=40 to 80: 31.75
  frame distance: direct 0.8126082, Gram-Schmidt 4.4758833
Ring U/t=8: ground energy -1.320235 t
  <S1.S2> Hubbard -0.459589, rotated -0.459589, bare -0.500000 (hbar^2)
```
